# Percent Buried Volume of One Atom in a Metal-Centred Probe Sphere: test program

```python
"""Percent buried volume of one atomic sphere in a metal-centred probe sphere.

R: probe radius, r: atomic radius, d: metal-atom distance (all in angstrom).
B = 100 * (volume common to both balls) / (probe volume).
Result under test:
  d >= R+r            B = 0
  |R-r| < d < R+r     B = 100 (R+r-d)^2 [d^2+2d(R+r)-3(R-r)^2] / (16 d R^3)
  d <= |R-r|          B = 100 (min(r,R)/R)^3
Independent roads: counting points in space, and integrating the solid-angle
coverage of spherical shells centred on the metal.
"""
import numpy as np
import sympy as sp
from scipy.constants import angstrom, physical_constants
from scipy.integrate import quad


def lens_percent(R, r, d):
    """Partial-overlap expression, without any check of its range."""
    return (100 * (R + r - d)**2
            * (d**2 + 2*d*(R + r) - 3*(R - r)**2) / (16*d*R**3))


def regime(R, r, d):
    if d <= abs(R - r):
        return "contained"
    if d >= R + r:
        return "separated"
    return "partial"


def buried_percent(R, r, d):
    case = regime(R, r, d)
    if case == "contained":
        return 100 * (min(r, R) / R)**3
    if case == "separated":
        return 0.0
    return lens_percent(R, r, d)


def shell_percent(R, r, d):
    """Integrate the covered fraction of each metal-centred shell (d > 0)."""
    def integrand(s):
        cosine = (s*s + d*d - r*r) / (2*d*s)
        covered_fraction = (1 - min(1.0, max(-1.0, cosine))) / 2
        return 3 * s*s * covered_fraction / R**3
    edges = sorted({0.0, min(R, abs(d - r)), min(R, d + r), R})
    return 100 * sum(quad(integrand, lo, hi, epsabs=1e-13, epsrel=1e-12)[0]
                     for lo, hi in zip(edges[:-1], edges[1:]))


def counted_percent(R, atoms, n=240):
    """Count grid points of the probe lying in at least one atomic sphere."""
    axis = (np.arange(n) + 0.5) * 2*R/n - R
    X, Y = np.meshgrid(axis, axis, indexing="ij")
    in_probe_total = 0
    buried_total = 0
    for z in axis:
        in_probe = X**2 + Y**2 + z**2 <= R**2
        in_atom = np.zeros_like(in_probe)
        for centre, radius in atoms:
            in_atom |= ((X - centre[0])**2 + (Y - centre[1])**2
                        + (z - centre[2])**2 <= radius**2)
        in_probe_total += np.count_nonzero(in_probe)
        buried_total += np.count_nonzero(in_probe & in_atom)
    return 100 * buried_total / in_probe_total


# Symbolic slice integration against the factored expression
Rs, rs, ds, xs = sp.symbols("R r d x", positive=True)
plane_s = (ds**2 + Rs**2 - rs**2) / (2*ds)
atom_primitive = sp.integrate(sp.expand(rs**2 - (xs - ds)**2), xs)
probe_primitive = sp.integrate(Rs**2 - xs**2, xs)
slice_volume = sp.pi * (
    atom_primitive.subs(xs, plane_s) - atom_primitive.subs(xs, ds - rs)
    + probe_primitive.subs(xs, Rs) - probe_primitive.subs(xs, plane_s))
slice_percent = 100 * slice_volume / (sp.Rational(4, 3) * sp.pi * Rs**3)
assert sp.simplify(slice_percent - lens_percent(Rs, rs, ds)) == 0

# Shell integration against the three-case result on random geometries
rng = np.random.default_rng(7)
seen = {"separated": 0, "partial": 0, "contained": 0}
largest_shell_error = 0.0
for _ in range(600):
    R_t = rng.uniform(1.0, 5.0)
    r_t = rng.uniform(0.3, 6.0)
    d_t = rng.uniform(0.05, 10.0)
    seen[regime(R_t, r_t, d_t)] += 1
    error = abs(shell_percent(R_t, r_t, d_t) - buried_percent(R_t, r_t, d_t))
    largest_shell_error = max(largest_shell_error, error)
assert min(seen.values()) > 20
assert largest_shell_error < 1e-8

# Worked example
R, r = 3.5, 2.0
d_far, d_mid, d_near = 6.0, 2.5, 1.0
r_big, d_big = 5.0, 1.0
probe_volume = 4*np.pi*R**3/3
direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
sideways = np.array([3.0, 0.0, -1.0]) / np.sqrt(10)

examples = [("separated", r, d_far), ("partial", r, d_mid),
            ("atom inside probe", r, d_near),
            ("probe inside atom", r_big, d_big)]
example_rows = []
for label, radius, distance in examples:
    formula = buried_percent(R, radius, distance)
    counted = counted_percent(R, [(distance*direction, radius)])
    # finite grid spacing limits point counting to about 0.01 percent points
    assert abs(formula - counted) < 0.03
    example_rows.append((label, radius, distance, formula, counted))

plane = (d_mid**2 + R**2 - r**2) / (2*d_mid)
atom_height = plane - d_mid + r
probe_height = R - plane
atom_cap = np.pi * atom_height**2 * (3*r - atom_height) / 3
probe_cap = np.pi * probe_height**2 * (3*R - probe_height) / 3
common_volume = atom_cap + probe_cap
atom_cap_quad = quad(lambda x: np.pi*(r**2 - (x-d_mid)**2),
                     d_mid - r, plane)[0]
probe_cap_quad = quad(lambda x: np.pi*(R**2 - x**2), plane, R)[0]
assert abs(atom_cap - atom_cap_quad) < 1e-10
assert abs(probe_cap - probe_cap_quad) < 1e-10
assert abs(100*common_volume/probe_volume - shell_percent(R, r, d_mid)) < 1e-9

# Slope from the disc area, against differences of the shell integral
disc_radius_squared = R**2 - plane**2
slope = -75 * disc_radius_squared / R**3
step = 1e-4
slope_difference = (shell_percent(R, r, d_mid + step)
                    - shell_percent(R, r, d_mid - step)) / (2*step)
assert abs(slope - slope_difference) < 1e-6
d_shift = d_mid - 0.1
B_shift = buried_percent(R, r, d_shift)
assert abs(B_shift - shell_percent(R, r, d_shift)) < 1e-9

# Quadratic laws at both joins, for a small and for a large atom
gap = 1e-3
for radius in (r, r_big):
    outer_law = 75*radius / (R**2*(R + radius))
    inner_law = 75*radius / (R**2*abs(R - radius))
    outer_seen = shell_percent(R, radius, R + radius - gap) / gap**2
    full = 100*(min(R, radius)/R)**3
    inner_seen = (full - shell_percent(R, radius,
                                       abs(R - radius) + gap)) / gap**2
    # leading-order laws: relative corrections are of the order of the gap
    assert abs(outer_seen/outer_law - 1) < 0.01
    assert abs(inner_seen/inner_law - 1) < 0.01
outer_coefficient = 75*r / (R**2*(R + r))
inner_coefficient = 75*r / (R**2*abs(R - r))

# Equal radii: the slope starts at a nonzero value at zero distance
equal_slope = -75/R
equal_seen = (shell_percent(R, R, gap) - 100) / gap
assert abs(equal_seen - equal_slope) < 1e-4

# The partial-overlap expression is wrong outside its interval
wrong_far = lens_percent(R, r, d_far)
wrong_near = lens_percent(R, r, d_near)
assert abs(wrong_far - shell_percent(R, r, d_far)) > 0.1
assert abs(wrong_near - shell_percent(R, r, d_near)) > 1.0

# Two equal atoms: addition holds only without mutual overlap
B_mid = buried_percent(R, r, d_mid)
tilted = 0.5*direction + np.sqrt(0.75)*sideways
union_60 = counted_percent(R, [(d_mid*direction, r), (d_mid*tilted, r)])
union_180 = counted_percent(R, [(d_mid*direction, r), (-d_mid*direction, r)])
separation_60 = d_mid*np.linalg.norm(direction - tilted)
separation_180 = 2*d_mid
assert separation_60 < 2*r < separation_180
assert 2*B_mid - union_60 > 1.0
assert abs(2*B_mid - union_180) < 0.05

bohr_in_angstrom = physical_constants["Bohr radius"][0] / angstrom

print(f"Probe radius R: {R:.1f} angstrom")
print(f"Atomic radius r: {r:.1f} angstrom")
print(f"Probe volume: {probe_volume:.3f} angstrom^3")
print(f"Containment limit |R-r|: {abs(R-r):.1f} angstrom")
print(f"Outer contact R+r: {R+r:.1f} angstrom")
for label, radius, distance, formula, counted in example_rows:
    print(f"{label}: r = {radius:.1f} angstrom, d = {distance:.1f} angstrom")
    print(f"  B formula: {formula:.3f} %, point count: {counted:.2f} %")
print(f"Partial case, plane position x0: {plane:.3f} angstrom")
print(f"Partial case, atom cap height: {atom_height:.3f} angstrom")
print(f"Partial case, probe cap height: {probe_height:.3f} angstrom")
print(f"Partial case, atom cap volume: {atom_cap:.3f} angstrom^3")
print(f"Partial case, probe cap volume: {probe_cap:.3f} angstrom^3")
print(f"Partial case, common volume: {common_volume:.3f} angstrom^3")
print(f"Same common volume: {common_volume/bohr_in_angstrom**3:.2f} bohr^3")
print(f"Partial case, disc radius squared: {disc_radius_squared:.3f} angstrom^2")
print(f"Partial case, slope dB/dd: {slope:.3f} % per angstrom")
print(f"Slope by finite difference: {slope_difference:.3f} % per angstrom")
print(f"B at d = {d_shift:.1f} angstrom: {B_shift:.3f} %")
print(f"Linear estimate there: {B_mid + slope*(d_shift-d_mid):.3f} %")
print(f"Outer contact coefficient: {outer_coefficient:.3f} % per angstrom^2")
print(f"Containment coefficient: {inner_coefficient:.3f} % per angstrom^2")
print(f"Equal radii r = R, slope at d = 0: {equal_slope:.3f} % per angstrom")
print(f"Lens formula misused at d = {d_far:.1f} angstrom: {wrong_far:.3f} %")
print(f"Lens formula misused at d = {d_near:.1f} angstrom: {wrong_near:.3f} %")
print(f"Two atoms, sum of single values: {2*B_mid:.3f} %")
print(f"Atom separation at 60 degrees: {separation_60:.2f} angstrom")
print(f"Union at 60 degrees, point count: {union_60:.2f} %")
print(f"Atom separation at 180 degrees: {separation_180:.2f} angstrom")
print(f"Union at 180 degrees, point count: {union_180:.2f} %")
print(f"Random geometries separated: {seen['separated']} (count)")
print(f"Random geometries partial: {seen['partial']} (count)")
print(f"Random geometries contained: {seen['contained']} (count)")
print(f"Largest formula-shell difference: {largest_shell_error:.1e} %")
print("finished without a failed check")
```

Running it gives:

```
Probe radius R: 3.5 angstrom
Atomic radius r: 2.0 angstrom
Probe volume: 179.594 angstrom^3
Containment limit |R-r|: 1.5 angstrom
Outer contact R+r: 5.5 angstrom
separated: r = 2.0 angstrom, d = 6.0 angstrom
  B formula: 0.000 %, point count: 0.00 %
partial: r = 2.0 angstrom, d = 2.5 angstrom
  B formula: 14.169 %, point count: 14.17 %
atom inside probe: r = 2.0 angstrom, d = 1.0 angstrom
  B formula: 18.659 %, point count: 18.66 %
probe inside atom: r = 5.0 angstrom, d = 1.0 angstrom
  B formula: 100.000 %, point count: 100.00 %
Partial case, plane position x0: 2.900 angstrom
Partial case, atom cap height: 2.400 angstrom
Partial case, probe cap height: 0.600 angstrom
Partial case, atom cap volume: 21.715 angstrom^3
Partial case, probe cap volume: 3.732 angstrom^3
Partial case, common volume: 25.447 angstrom^3
Same common volume: 171.72 bohr^3
Partial case, disc radius squared: 3.840 angstrom^2
Partial case, slope dB/dd: -6.717 % per angstrom
Slope by finite difference: -6.717 % per angstrom
B at d = 2.4 angstrom: 14.832 %
Linear estimate there: 14.841 %
Outer contact coefficient: 2.226 % per angstrom^2
Containment coefficient: 8.163 % per angstrom^2
Equal radii r = R, slope at d = 0: -21.429 % per angstrom
Lens formula misused at d = 6.0 angstrom: 0.579 %
Lens formula misused at d = 1.0 angstrom: 15.497 %
Two atoms, sum of single values: 28.338 %
Atom separation at 60 degrees: 2.50 angstrom
Union at 60 degrees, point count: 24.93 %
Atom separation at 180 degrees: 5.00 angstrom
Union at 180 degrees, point count: 28.34 %
Random geometries separated: 233 (count)
Random geometries partial: 254 (count)
Random geometries contained: 113 (count)
Largest formula-shell difference: 8.5e-14 %
finished without a failed check
```
